# Why a More Absorbing Resist Can Have a Noisier Bottom Edge: test program

```python
"""
Result under test: at fixed incident fluence, raising the absorption coefficient a
of a film of thickness T always raises total absorption, but lowers the photon
noise of a bottom box of height d only while a < ln(T/(T-d))/d.
Symbols: a = absorption coefficient (1/nm inside the program, 1/um in print),
T = film thickness, d = box height, w = box width, p = pitch, m = image modulation.
Lengths are in nm. Counts are mean numbers of absorbed photons.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import binom, poisson

rng = np.random.default_rng(7)
T, d, w, p, m = 60.0, 5.0, 10.0, 64.0, 0.8
wavelength, dose = 13.5, 30.0                 # nm, mJ/cm2 at the edge
alphas = [0.005, 0.020, 0.040]                # 1/nm
a_mid, a_high = alphas[1], alphas[2]
photon_joule = const.h * const.c / (wavelength * 1e-9)
photon_ev = photon_joule / const.e
fluence = dose * 10.0 / photon_joule * 1e-18  # photons per nm2


def bottom_fraction(a, thickness=T, height=d):
    return np.exp(-a * (thickness - height)) * (1 - np.exp(-a * height))


# --- Attenuation from a stack of thin sheets, each absorbing a small share ---
SHEET = 0.001


def sheet_flux(a):
    steps = np.full(round(T / SHEET), 1 - a * SHEET)
    return np.concatenate(([1.0], np.cumprod(steps)))


def sheet_absorbed(a, top, bottom):
    flux = sheet_flux(a)
    return flux[round(top / SHEET)] - flux[round(bottom / SHEET)]


for a in alphas:
    # sheet thickness gives a relative error of order a*a*SHEET*T/2
    assert np.isclose(sheet_absorbed(a, T - d, T), bottom_fraction(a), rtol=2e-4)
    assert np.isclose(sheet_absorbed(a, 0, T), 1 - np.exp(-a * T), rtol=2e-4)
    h = 1e-5
    numeric = (np.log(sheet_absorbed(a + h, T - d, T))
               - np.log(sheet_absorbed(a - h, T - d, T))) / (2 * h)
    assert np.isclose(numeric, d / np.expm1(a * d) - (T - d), atol=0.02)
scan = np.linspace(0.002, 0.08, 40)
assert np.all(np.diff([sheet_absorbed(a, 0, T) for a in scan]) > 0)

a_best = np.log(T / (T - d)) / d


def sheet_optimum(height):
    return minimize_scalar(lambda a: -sheet_absorbed(a, T - height, T),
                           bounds=(0.002, 0.08), method="bounded",
                           options={"xatol": 1e-8}).x


assert np.isclose(sheet_optimum(d), a_best, rtol=1e-3)
assert np.isclose(sheet_optimum(0.1), 1 / T, rtol=2e-3)


# --- Finite change of absorption: crossover thickness and crossover depth ---
def crossover_thickness(a1, a2):
    return np.log(np.expm1(a2 * d) / np.expm1(a1 * d)) / (a2 - a1)


def integrated_difference(thickness, a1, a2):
    return quad(lambda z: a2 * np.exp(-a2 * z) - a1 * np.exp(-a1 * z),
                thickness - d, thickness)[0]


for a1, a2 in [(alphas[0], a_mid), (a_mid, a_high)]:
    root = brentq(integrated_difference, d, 300, args=(a1, a2))
    assert np.isclose(root, crossover_thickness(a1, a2), rtol=1e-6)
z_cross = np.log(a_high / a_mid) / (a_high - a_mid)
density_change = a_high * sheet_flux(a_high) - a_mid * sheet_flux(a_mid)
assert abs(np.argmax(density_change < 0) * SHEET - z_cross) < 0.01
gain_above = (sheet_absorbed(a_high, 0, z_cross)
              - sheet_absorbed(a_mid, 0, z_cross))
loss_below = (sheet_absorbed(a_mid, z_cross, T)
              - sheet_absorbed(a_high, z_cross, T))
assert gain_above > loss_below > 0

# Change only the box, then only the film above it, to separate the two causes.
capture = sheet_absorbed(a_high, 0, d) / sheet_absorbed(a_mid, 0, d)
shading = (sheet_flux(a_high)[round((T - d) / SHEET)]
           / sheet_flux(a_mid)[round((T - d) / SHEET)])
count_ratio = bottom_fraction(a_high) / bottom_fraction(a_mid)
assert capture > 1 > shading
assert np.isclose(capture * shading, count_ratio, rtol=2e-4)


# --- Image averaged over a box, and edge noise of a sliding box ---
def image(x):
    return 1 - m * np.sin(2 * np.pi * x / p)


def box_image(x):
    return quad(image, x - w / 2, x + w / 2)[0] / w


log_slope = 2 * np.pi * m / p * np.sinc(w / p)
bright = 1 + m * np.sinc(w / p)
dark = 1 - m * np.sinc(w / p)
assert np.isclose((box_image(-0.01) - box_image(0.01)) / 0.02, log_slope, rtol=1e-5)
assert np.isclose(box_image(-p / 4), bright) and np.isclose(box_image(p / 4), dark)

counts = [fluence * w * w * bottom_fraction(a) for a in alphas]
film_counts = [fluence * w * w * (1 - np.exp(-a * T)) for a in alphas]
edge_noise = [1 / (log_slope * np.sqrt(n)) for n in counts]


def simulated_edge_noise(mean_count, half_window, bin_width, trials):
    box_bins = round(w / bin_width)
    positions = round(2 * half_window / bin_width)
    x = (-half_window - w / 2
         + bin_width * (np.arange(positions + box_bins) + 0.5))
    means = mean_count * bin_width / w * image(x)
    sums = np.cumsum(rng.poisson(means, (trials, x.size)), axis=1)
    sums = np.hstack((np.zeros((trials, 1), dtype=sums.dtype), sums))
    sliding = sums[:, box_bins:] - sums[:, :-box_bins]
    return np.std((sliding > mean_count).sum(axis=1) * bin_width)


# At 100 times the dose the linear law must hold up to sampling error.
strong = simulated_edge_noise(100 * counts[1], 1.0, 0.02, 6000)
assert np.isclose(strong, edge_noise[1] / 10, rtol=0.05)
# At the working dose the shift is not tiny against box and pitch.
edge_simulated = [simulated_edge_noise(n, 16.0, 0.1, 8000) for n in counts]
for simulated, linear in zip(edge_simulated, edge_noise):
    assert np.isclose(simulated, linear, rtol=0.15)
assert edge_simulated[1] < edge_simulated[2]
assert edge_simulated[1] < edge_simulated[0]

# --- Rare defects: bright centre fails to exceed the mean count at the edge ---
defects, bounds = [], []
for a, n in zip(alphas, counts):
    limit = np.floor(n)
    tail = poisson.cdf(limit, bright * n)
    incident = fluence * w * w * bright
    spread = 12 * np.sqrt(incident)
    arrivals = np.arange(int(incident - spread), int(incident + spread))
    selected = np.sum(poisson.pmf(arrivals, incident)
                      * binom.cdf(limit, arrivals, bottom_fraction(a)))
    assert np.isclose(tail, selected, rtol=1e-5, atol=0)
    bound = np.exp(-n * (bright - 1 - np.log(bright)))
    assert tail <= bound
    defects.append(tail)
    bounds.append(bound)
assert defects[2] > defects[1]

# --- Dose needed to give every resist the bottom count of the middle one ---
matched_dose = [dose * counts[1] / n for n in counts]
for a, needed in zip(alphas, matched_dose):
    share = sheet_absorbed(a, T - d, T)
    root = brentq(lambda q: q / dose * fluence * w * w * share - counts[1], 1, 500)
    assert np.isclose(root, needed, rtol=5e-4)

# --- Neglected effect: oblique rays lengthen the path ---
aperture = 0.33
path_factor = 1 / np.sqrt(1 - aperture**2)
oblique_ratio = (bottom_fraction(a_high * path_factor)
                 / bottom_fraction(a_mid * path_factor))

# --- Neglected effect: wave reflected by a silicon-like substrate ---
film_index, substrate_index = 0.95, 0.999     # rough real parts


def standing_wave_factor(a):
    n_film = film_index + 1j * a * wavelength / (4 * np.pi)
    r = (n_film - substrate_index) / (n_film + substrate_index)
    k = 2 * np.pi * n_film / wavelength
    full = quad(lambda u: abs(np.exp(1j*k*u) + r*np.exp(-1j*k*u))**2, -d, 0)[0]
    return full / quad(lambda u: abs(np.exp(1j * k * u))**2, -d, 0)[0]


wave_factors = [standing_wave_factor(a) for a in (a_mid, a_high)]
wave_ratio = count_ratio * wave_factors[1] / wave_factors[0]

# --- Neglected effect: electrons carry the signal down over a few nm ---
# An exponential weight at the film bottom replaces the box here; it does not blur it.
electron_range = 3.0


def effective_fraction(a):
    first = quad(lambda z: a * np.exp(-a*z - (T-z)/electron_range), 0, T)[0]
    second = quad(lambda z: a * np.exp(-a*z - 2*(T-z)/electron_range), 0, T)[0]
    return first**2 / second


depth = np.arange(0.125, T, 0.25)
hits = rng.poisson(2000 * a_mid * np.exp(-a_mid * depth) * 0.25, (20000, depth.size))
signal = hits @ np.exp(-(T - depth) / electron_range)
assert np.isclose(signal.mean()**2 / signal.var(),
                  2000 * effective_fraction(a_mid), rtol=0.06)
electron_ratio = effective_fraction(a_high) / effective_fraction(a_mid)
electron_best = minimize_scalar(lambda a: -effective_fraction(a),
                                bounds=(0.002, 0.08), method="bounded").x

# --- Neglected effect: random electron yield and finite number of sites ---
yield_mean, site_density, converted = 3.0, 1.0, 0.3
sites = round(site_density * w * w * d)


def total_noise(n):
    return np.sqrt((1 + 1 / yield_mean) / n + (1 - converted) / (sites * converted))


for n in counts[1:]:
    electrons = rng.poisson(yield_mean * rng.poisson(n, 300000))
    chance = converted * electrons / (yield_mean * n)
    assert chance.max() < 1
    reacted = rng.binomial(sites, chance)
    assert np.isclose(reacted.std() / reacted.mean(), total_noise(n), rtol=0.02)
chemical_ratio = total_noise(counts[2]) / total_noise(counts[1])
assert max(oblique_ratio, wave_ratio, electron_ratio) < 1 < chemical_ratio

# --- Neglected effect: dark space at the top against the bottom threshold ---
top_dark = [dark * sheet_absorbed(a, 0, d) / sheet_absorbed(a, T - d, T)
            for a in alphas]

print(f"Wavelength {wavelength} nm; photon energy {photon_ev:.2f} eV")
print(f"Film {T:.0f} nm; box {w:.0f} x {w:.0f} x {d:.0f} nm; pitch {p:.0f} nm")
print(f"Image modulation {m}; edge dose {dose:.0f} mJ/cm2")
print(f"Incident photons at edge: {fluence:.2f} per nm2, {fluence*w*w:.0f} per box")
print(f"Box-averaged log slope {log_slope:.4f} per nm")
print(f"Box-averaged image: bright {bright:.3f}, dark {dark:.3f} (edge = 1)")
for i, a in enumerate(alphas):
    print(f"RESIST a = {a*1000:.0f} per um; a*T = {a*T:.2f}")
    print(f"  film absorbs {100*(1-np.exp(-a*T)):.1f} % of incident photons")
    print(f"  bottom box absorbs {100*bottom_fraction(a):.3f} %")
    print(f"  mean counts: film column {film_counts[i]:.0f}, bottom {counts[i]:.1f}")
    print(f"  relative noise: film {100/np.sqrt(film_counts[i]):.2f} %, "
          f"bottom {100/np.sqrt(counts[i]):.2f} %")
    print(f"  edge noise: linear {edge_noise[i]:.2f} nm, "
          f"simulated {edge_simulated[i]:.2f} nm")
    print(f"  defect probability per box {defects[i]:.2e}; bound {bounds[i]:.2e}")
    print(f"  dose for equal bottom count {matched_dose[i]:.1f} mJ/cm2")
    print(f"  top dark count / bottom threshold {top_dark[i]:.2f}")
print(f"Best a: box {a_best*1000:.2f} per um, thin-box limit {1000/T:.2f} per um")
print(f"Crossover thickness 5 to 20 per um: "
      f"{crossover_thickness(alphas[0], a_mid):.1f} nm")
print(f"Crossover thickness 20 to 40 per um: "
      f"{crossover_thickness(a_mid, a_high):.1f} nm")
print("CHANGE FROM 20 TO 40 per um")
print(f"  capture factor {capture:.3f}, shading factor {shading:.3f}")
print(f"  bottom count ratio {count_ratio:.3f}, noise ratio {count_ratio**-0.5:.3f}")
print(f"  defect probability ratio {defects[2]/defects[1]:.0f}")
print(f"  local absorption falls below depth {z_cross:.1f} nm")
print(f"  per 100 incident: gain above {100*gain_above:.1f}, "
      f"loss below {100*loss_below:.1f} photons")
print("NEGLECTED EFFECTS, same change")
print(f"  NA {aperture}, most oblique ray, no refraction: path factor {path_factor:.3f}, count ratio {oblique_ratio:.3f}")
print(f"  real indices: film {film_index}, substrate {substrate_index}")
print(f"  standing wave changes counts by {100*(wave_factors[0]-1):.1f} % and "
      f"{100*(wave_factors[1]-1):.1f} %; ratio {wave_ratio:.3f}")
print(f"  electron range {electron_range:.0f} nm: effective count ratio "
      f"{electron_ratio:.3f}")
print(f"  best a with electron spread {electron_best*1000:.1f} per um")
print(f"  {yield_mean:.0f} electrons per photon; {sites} sites per box; "
      f"converted fraction {converted}")
print(f"  total relative noise {100*total_noise(counts[1]):.1f} % to "
      f"{100*total_noise(counts[2]):.1f} %; ratio {chemical_ratio:.3f}")
print("OK")
```

It prints:

```
Wavelength 13.5 nm; photon energy 91.84 eV
Film 60 nm; box 10 x 10 x 5 nm; pitch 64 nm
Image modulation 0.8; edge dose 30 mJ/cm2
Incident photons at edge: 20.39 per nm2, 2039 per box
Box-averaged log slope 0.0754 per nm
Box-averaged image: bright 1.768, dark 0.232 (edge = 1)
RESIST a = 5 per um; a*T = 0.30
  film absorbs 25.9 % of incident photons
  bottom box absorbs 1.875 %
  mean counts: film column 528, bottom 38.2
  relative noise: film 4.35 %, bottom 16.17 %
  edge noise: linear 2.14 nm, simulated 2.10 nm
  defect probability per box 6.33e-05; bound 5.10e-04
  dose for equal bottom count 50.7 mJ/cm2
  top dark count / bottom threshold 0.31
RESIST a = 20 per um; a*T = 1.20
  film absorbs 69.9 % of incident photons
  bottom box absorbs 3.168 %
  mean counts: film column 1425, bottom 64.6
  relative noise: film 2.65 %, bottom 12.44 %
  edge noise: linear 1.65 nm, simulated 1.64 nm
  defect probability per box 2.18e-07; bound 2.75e-06
  dose for equal bottom count 30.0 mJ/cm2
  top dark count / bottom threshold 0.70
RESIST a = 40 per um; a*T = 2.40
  film absorbs 90.9 % of incident photons
  bottom box absorbs 2.009 %
  mean counts: film column 1854, bottom 41.0
  relative noise: film 2.32 %, bottom 15.63 %
  edge noise: linear 2.07 nm, simulated 2.02 nm
  defect probability per box 2.33e-05; bound 2.98e-04
  dose for equal bottom count 47.3 mJ/cm2
  top dark count / bottom threshold 2.09
Best a: box 17.40 per um, thin-box limit 16.67 per um
Crossover thickness 5 to 20 per um: 94.9 nm
Crossover thickness 20 to 40 per um: 37.2 nm
CHANGE FROM 20 TO 40 per um
  capture factor 1.905, shading factor 0.333
  bottom count ratio 0.634, noise ratio 1.256
  defect probability ratio 107
  local absorption falls below depth 34.7 nm
  per 100 incident: gain above 25.0, loss below 4.0 photons
NEGLECTED EFFECTS, same change
  NA 0.33, most oblique ray, no refraction: path factor 1.059, count ratio 0.592
  real indices: film 0.95, substrate 0.999
  standing wave changes counts by 0.5 % and -0.1 %; ratio 0.630
  electron range 3 nm: effective count ratio 0.666
  best a with electron spread 18.1 per um
  3 electrons per photon; 500 sites per box; converted fraction 0.3
  total relative noise 15.9 % to 19.3 %; ratio 1.213
OK
```
